\section*{Heating across the Mott line: double occupancy, spin entropy and slope}

\section{The puzzle and the thermodynamics}

\noindent\textbf{Q.} I warm a correlated metal and it becomes an insulator, with no magnetic order on either side. I expected heat to free electrons, not to localize them. What decides which phase wins?

\noindent\textbf{A.} The free energy does, and heat favours the phase with more entropy, whether or not it conducts. Take a Hubbard model with one orbital and on average one electron per site. Let $U$ be the repulsion between two electrons on a site, and suppose that frustration suppresses magnetic order. With $N$ sites,
\begin{equation}
H=H_{\rm hop}+U\sum_i n_{i\uparrow}n_{i\downarrow},\qquad
F=-\frac{kT}{N}\ln{\rm Tr}\,e^{-H/kT}.
\end{equation}
Differentiate with respect to $U$. The trace is cyclic, so the order of $H$ and $\partial H/\partial U$ does not matter:
\begin{equation}
\frac{\partial F}{\partial U}
=\frac1N\Big\langle\frac{\partial H}{\partial U}\Big\rangle
=\langle n_\uparrow n_\downarrow\rangle\equiv D .
\end{equation}
This is the double occupancy, the probability that a site holds two electrons. Since $\partial F/\partial T=-S$,
\begin{equation}
dF=-S\,dT+D\,dU. \label{dF}
\end{equation}
Fixing the filling with a chemical potential $U/2$ adds the same function of $U$ to both phases, which cancels in comparisons.

\noindent\textbf{Q.} How does that give the slope of the transition line?

\noindent\textbf{A.} On a first-order line $U_c(T)$ the metal (M) and insulator (I) have equal free energies. They remain equal along the line, so $dF_M=dF_I$:
\begin{align}
-S_M\,dT+D_M\,dU&=-S_I\,dT+D_I\,dU,\\
(D_M-D_I)\,dU&=-(S_I-S_M)\,dT,\\
\frac{dU_c}{dT}&=-\frac{S_I-S_M}{D_M-D_I}. \label{clap}
\end{align}
This is a Clapeyron relation with $U$ in the role of pressure and $D$ in that of volume. Moving charge creates doubly occupied and empty sites, so one expects $D_M>D_I$. The sign of the slope then rests on the entropies. If $S_I>S_M$, the line leans towards smaller $U$ on heating. A metal held at fixed $U$ just below the low-temperature boundary is then overtaken by the insulator, and the transition absorbs the latent heat $T(S_I-S_M)$ per site.

\section{The two entropies}

\noindent\textbf{Q.} Why should an insulator have more entropy than a metal?

\noindent\textbf{A.} Its charges are frozen but its spins are not. With one electron per site and exchange weak compared with $kT$, there are $2^N$ nearly degenerate spin states. To leading order,
\begin{equation}
S_I=k\ln2,\qquad F_I=-kT\ln2,\qquad D_I=0. \label{ins}
\end{equation}
In the metal the same spins belong to a Fermi sea, where the Pauli principle leaves few thermal choices. A Gutzwiller estimate makes this quantitative. Let $d$ be the metal's double occupancy. At half filling the probabilities of an empty and a double site are both $d$, and each singly occupied state has probability $\tfrac12-d$. Adding an up electron takes empty to up, or down to double. The amplitude is the sum of the square roots of the products of initial and final probabilities, divided by its uncorrelated value $\tfrac12$. A hop involves two sites, so the amplitude enters squared:
\begin{equation}
q=\left[\frac{2\sqrt{d(\frac12-d)}}{1/2}\right]^2=8d(1-2d).
\end{equation}
Band energies $\epsilon$ become $q\epsilon$. For two spins the band free energy is $-2kT\langle\ln(1+e^{-q\epsilon/kT})\rangle$, with the average taken over the density of states. Writing $1+e^{-2x}=2e^{-x}\cosh x$ and using $\langle\epsilon\rangle=0$,
\begin{equation}
F_M=Ud-2kT\Big\langle\ln 2\cosh\frac{q\epsilon}{2kT}\Big\rangle, \label{FM}
\end{equation}
taken at its metallic local minimum in $d$.

\noindent\textbf{Q.} What is the metal's entropy in that description?

\noindent\textbf{A.} Choose a semicircular band of half-width $B$, with density $\rho(\epsilon)=2\sqrt{B^2-\epsilon^2}/(\pi B^2)$ per spin. Split off the ground-state part of \eqref{FM}:
\begin{equation}
F_M=Ud-q\langle|\epsilon|\rangle
-2kT\langle\ln(1+e^{-q|\epsilon|/kT})\rangle .
\end{equation}
For $kT\ll qB$ the last average comes from small $|\epsilon|$, where $\rho\simeq\rho(0)=2/(\pi B)$. Two signs of $\epsilon$ and $\int_0^\infty\ln(1+e^{-x})dx=\pi^2/12$ turn that term into $-\pi^2\rho(0)(kT)^2/(3q)$. Because $F_M$ is stationary in $d$, its temperature derivative can be taken at fixed $d$:
\begin{equation}
S_M=\frac{2\pi^2}{3}\frac{\rho(0)k^2T}{q}
=\frac{4\pi k^2T}{3Bq}. \label{SM}
\end{equation}
This vanishes linearly on cooling, while $k\ln2$ stays.

\section{The shape of the line}

\noindent\textbf{Q.} Is the line straight at low temperature?

\noindent\textbf{A.} Not in this theory. At $T=0$ define $e_0=\langle|\epsilon|\rangle=4B/(3\pi)$, $U_{BR}=8e_0$ and $u=U/U_{BR}$. Then
\begin{align}
F_M&=8e_0\left[ud-d(1-2d)\right],\\
0&=u-1+4d\quad\Rightarrow\quad d=\frac{1-u}{4},\\
F_M&=-8e_0d(1-u)+16e_0d^2=-e_0(1-u)^2.
\end{align}
Equating this to $-kT\ln2$ gives
\begin{equation}
U_c(T)\simeq U_{BR}\left[1-\sqrt{\frac{kT\ln2}{e_0}}\right]. \label{root}
\end{equation}
The neglected thermal term of the metal is smaller than $kT\ln2$ by a factor of order $kT/(qB)$. Since $q\simeq2(1-u)\propto\sqrt T$ on the line, this factor vanishes as $\sqrt T$.

Differentiating \eqref{root}, with $U_{BR}=8e_0$, gives $dU_c/dT=-4\sqrt{e_0k\ln2/T}$. The Clapeyron ratio agrees: $D_M=\frac14\sqrt{kT\ln2/e_0}$, and $-k\ln2/D_M$ is the same expression. The slope steepens on cooling because the jump in $D$ closes while the entropy jump does not. At 5~K, for $B=1.25$~eV, the full minimization gives $1-U_c/U_{BR}=0.0235$, against $0.0237$ from \eqref{root}.

\noindent\textbf{Q.} Can you give me numbers near a real oxide?

\noindent\textbf{A.} Take $B=1.25$~eV and $U=3.65$~eV, in the rough regime of Cr-doped V$_2$O$_3$, and keep the insulator's spins free, a strong assumption examined in the last section. Then $e_0=0.531$~eV and $U_{BR}=4.24$~eV. The free energies cross at 212~K, where $kT=18.25$~meV. At fixed $U$, $F_M-F_I$ is $-1.2$~meV per site 30~K below the crossing and $+1.0$~meV 30~K above it, so heating does select the insulator.

At the crossing $D_M=0.0307$ and $S_M=0.263\,k$. The entropy jump is $(0.693-0.263)k=0.430\,k$. With $k=0.0862$~meV/K,
\begin{equation}
\frac{dU_c}{dT}=-\frac{0.430\times0.0862}{0.0307}
\simeq-1.21\ {\rm meV/K}.
\end{equation}
Following the crossing itself at neighbouring temperatures gives the same slope. The latent heat is $18.25\times0.430\simeq7.9$~meV per site, or about 50~J/cm$^3$ for a rough density of $4\times10^{22}$ V ions per cm$^3$.

\section{Does the argument survive a better theory?}

\noindent\textbf{Q.} You inserted the insulator by hand. Could that have built in the answer?

\noindent\textbf{A.} It could. The Gutzwiller formula also has a minimum at the end of its range, $d=0$, with $F=-2kT\ln2$. That point counts four free states per site although charge fluctuations cost energy, so I replaced it by \eqref{ins}. A fairer trial lets both phases come from one functional.

The Luttinger--Ward functional $\Phi[G]$, the sum of closed skeleton diagrams, depends on the interaction but not on the hopping, and its derivative with respect to the Green function $G$ is the self-energy $\Sigma$. Its Legendre transform $\mathcal F[\Sigma]=\Phi-{\rm Tr}\,\Sigma G$ therefore obeys $\delta\mathcal F/\delta\Sigma=-G$. With $G_0$ the Green function at $U=0$, the grand potential
\begin{equation}
\Omega[\Sigma]=\mathcal F[\Sigma]+{\rm Tr}\ln(G_0^{-1}-\Sigma)^{-1}
\end{equation}
is stationary when $G=(G_0^{-1}-\Sigma)^{-1}$, which is Dyson's equation. A small reference system with the same $U$ has the same $\mathcal F$, so $\mathcal F=\Omega'-{\rm Tr}\ln G'$ can be computed from it.

I use one correlated site coupled by $V$ to one bath level at zero energy, with the interaction written as $U(n_\uparrow-\frac12)(n_\downarrow-\frac12)$. The determinant of the inverse reference Green function is $i\omega_n/G'(i\omega_n)$, where $G'$ now denotes the correlated-site element. The factor $i\omega_n$ removes a free bath level, contributing $+2kT\ln2$. Per lattice site,
\begin{equation}
\Omega=\Omega'+2kT\ln2+2kT\sum_n\left[\ln\frac1{G'}
-\langle\ln(i\omega_n-\epsilon-\Sigma)\rangle\right].
\end{equation}
Restricting $\Sigma$ to this family is the approximation; $V$ is fixed by stationarity.

\noindent\textbf{Q.} And what does it find?

\noindent\textbf{A.} Two minima in $V$. At $kT=0.003B$ they are level at $U=2.684B$. The metal has $S=0.150\,k$ and $D=0.0315$; the insulator has $S=0.711\,k$ and $D=0.0167$. Equation \eqref{clap} predicts $dU_c/d(kT)=-37.77$, and tracking the crossing gives $-37.79$. The negative slope thus appears without a prescribed insulator. The insulator's small excess over $\ln2=0.693$ comes from its residual coupling to the single bath level: at the same $U$ and $T$, the entropy returns to $0.693\,k$ as $V\to0$.

There is a warning here too. A crossing is found at $kT=0.006B$, at $U=2.593B$, but none at $0.010B$ in a scan from $2.20B$ to $2.92B$ in steps of $0.04B$. That scan is too coarse to locate the critical point: at $0.010B$ two minima still coexist in a narrow range near $U=2.52B$. For $B=1.25$~eV these temperatures are 87 and 145~K. My 212~K example does not survive in this description: its repulsion is $U=2.92B$, where the functional has only the insulating minimum, at 44~K as well as at 212~K. The metal must be sought at smaller $U$. The Gutzwiller calculation also does not describe the critical end point, beyond which the sharp transition becomes a crossover. A single bath level is too crude to place the line or its end point for a real material.

\noindent\textbf{Q.} Beyond the end point there is only a crossover. Is the explanation lost there?

\noindent\textbf{A.} It becomes a continuous statement. Equality of the mixed derivatives of $F$ in \eqref{dF} gives
\begin{equation}
\left(\frac{\partial D}{\partial T}\right)_U
=-\left(\frac{\partial S}{\partial U}\right)_T .
\end{equation}
Where stronger repulsion raises the entropy, heating lowers double occupancy. That condition need not hold: a Hubbard dimer with hopping $t=1$, $U=4$ and $kT=0.5$ satisfies the identity with $\partial S/\partial U=-0.0230\,k/t$, so there $D$ grows on heating.

\section{When the slope changes}

\noindent\textbf{Q.} What could reverse the effect?

\noindent\textbf{A.} Exchange can remove the spin entropy. On a bond, the singlet mixes with the symmetric doubly occupied state with amplitude $2t$ at energy cost $U$ and drops by $J=4t^2/U$; the triplet cannot mix. Measure energies from their average over all spin states. For $kT\gg J$, expanding the exponential gives $\ln Z\simeq N\ln2+{\rm Var}(E)/2(kT)^2$, with the variance taken over the same states. The mean energy is $-{\rm Var}(E)/kT$, so the entropy falls by $k\,{\rm Var}(E)/2(kT)^2$. One of a bond's four spin states lies lower by $J$, so each bond has variance $\frac14\cdot\frac34J^2=3J^2/16$. Different bonds are uncorrelated in this average, so their variances add, and there are $z/2$ bonds per site for $z$ neighbours:
\begin{equation}
S_I\simeq k\left[\ln2-\frac{3z}{64}\left(\frac{J}{kT}\right)^2\right].
\end{equation}
If $S_I$ drops below $S_M$ while $D_M>D_I$, the slope becomes positive. For isolated spin pairs, holding the example's temperature and $S_M$ fixed, this takes $J\simeq55$~meV.

\noindent\textbf{Q.} How far should I trust this for actual V$_2$O$_3$?

\noindent\textbf{A.} Trust the mechanism more than the numbers. Cr-doped V$_2$O$_3$ does have a paramagnetic metal that turns insulating on heating in part of its composition range, but it has several active orbitals and a lattice that changes volume. My $B$ and $U$ are rough one-band values. The assumption most badly strained is that of free spins. Mean-field theory gives $kT_N=zJ/4=B^2/(4U)$, using $zt^2=B^2/4$, hence about 1200~K without frustration. Suppressing the order is not enough: with four neighbours the same parameters give $J\simeq107$~meV, far above $kT=18$~meV, and short-range correlations could then remove enough spin entropy to reverse the slope. The example therefore needs either many frustrated neighbours, each weakly coupled, or an exchange much smaller than the one-band value. A rough real ordering temperature of 160~K with four neighbours would imply, through the same mean-field formula, $J\simeq14$~meV and an entropy loss of about $0.1\,k$. With $S_M$ and $D_M$ fixed, that weakens the slope to about $-0.9$~meV/K. Mean-field theory overestimates $T_N$, so the real $J$ would be larger, and the loss grows as $J^2$: at $J=22$~meV the second-order formula, by then only a rough guide, gives $0.27\,k$ and a slope near $-0.45$~meV/K.

Other corrections steepen it. A rough 1\% larger insulating volume, with Gr\"uneisen number 2 and classical vibrations, adds $0.15\,k$ to $S_I$, an upper value because stiff vibrations are partly frozen at 212~K; a spin-1 moment would add $0.41\,k$. Thermal expansion narrows the band. If hopping falls as the fifth power of distance, $B$ falls as the $5/3$ power of volume, and a rough volume expansion of $3\times10^{-5}$ per kelvin acts like a rise in $U$ of $\frac53(3\times10^{-5})U\simeq0.18$~meV/K, which helps heating reach the insulator.

The effect of virtual hopping is less clear. One spin state in four on a bond is a singlet, so the insulator's energy falls by $(z/2)(J/4)=B^2/(8U)$ per site. Differentiating with respect to $U$ gives $D_I\simeq B^2/(8U^2)=0.015$, about half of $D_M$. With the crossing held fixed, this change in the insulator alone would roughly double the slope. But the energy itself, about 54~meV per site, exceeds $kT$ and would move the crossing to smaller $U$, where $D_M$ is larger, and the Gutzwiller metal omits correlation energy of its own. Adding the insulator's term alone moves the 212~K crossing to about 2.5~eV, with a slope of about $-0.7$~meV/K; a fair comparison needs both corrections.

\noindent\textbf{Q.} So what does self-heating do in a switch made from such a material?

\noindent\textbf{A.} Where the slope is negative and composition and pressure are held fixed, it pushes the metal towards the insulating state. Heating alone would not turn the insulator back into the metal across this line; cooling could, and so could a smaller $U/B$, for example under pressure. The rule holds only for this line between paramagnetic phases. Below its ordering temperature V$_2$O$_3$ is an antiferromagnetic insulator with quenched spin entropy, and at low doping heating turns that insulator into the metal; heating also raises the activated conduction of the paramagnetic insulator without any transition. Strong fields and injected carriers, which can also act in a real switch, lie outside this equilibrium argument. The numerical output gives the line at further temperatures.

\section*{Table of computed values}
\begin{verbatim}
GUTZWILLER EXAMPLE (rough Cr-doped V2O3 regime)
half-bandwidth B = 1.25 eV
repulsion U = 3.65 eV
T=0 band energy gain e0 = 0.5305 eV
Brinkman-Rice U_BR = 4.2441 eV
heating transition temperature = 211.8 K
thermal energy there = 18.25 meV
F_M-F_I 30 K below = -1.173 meV/site
F_M-F_I 30 K above = 1.044 meV/site
metal double occupancy = 0.03073 per site
metal hopping factor q = 0.2307
quasiparticle half-width qB = 0.2884 eV
metal entropy = 0.2626 k_B/site
free-spin entropy = 0.6931 k_B/site
slope from line = -1.2076 meV/K
slope from Clapeyron = -1.2076 meV/K
inverse slope dT/dU = -0.8281 K/meV
latent heat = 7.857 meV/site
latent heat, rough density = 50.4 J/cm3
line at 50 K: U_c=3.9381 eV, S_M=0.1081 k_B, D_M=0.01726
line at 100 K: U_c=3.8200 eV, S_M=0.1619 k_B, D_M=0.02331
line at 150 K: U_c=3.7337 eV, S_M=0.2083 k_B, D_M=0.02734
line at 200 K: U_c=3.6645 eV, S_M=0.2523 k_B, D_M=0.03019
line at 250 K: U_c=3.6067 eV, S_M=0.2965 k_B, D_M=0.03213
5 K: 1-U_c/U_BR = 0.02346; square-root law = 0.02373
EXACT HUBBARD DIMER (t=1, U=4, k_B T=0.5)
dS/dU = -0.023020; -dD/dT = -0.023020 k_B/t
TWO-SITE FUNCTIONAL (energies in B, entropy in k_B)
k_B T = 0.0030 B; transition U = 2.68446 B
hybridization: metal 0.1351 B, insulator 0.0300 B
entropy: metal 0.1504, insulator 0.7107 k_B
double occupancy: metal 0.03148, insulator 0.01665
dU/d(k_B T): line -37.786, Clapeyron -37.773
k_B T=0.006 B: U_c=2.5931 B
k_B T=0.010 B: no crossing on grid
k_B T=0.015 B: no crossing on grid
k_B T=0.020 B: no crossing on grid
NEGLECTED EFFECTS (material inputs are rough)
unfrustrated mean-field Neel T = 1242 K
rough inputs: Neel T 160 K, 4 neighbours
exchange from these = 13.79 meV
spin entropy loss = 0.107 k_B/site
pair exchange reversing slope = 55.0 meV
omitted virtual D in insulator = 0.01466
rough volume jump = 1.0 %, Grueneisen number = 2.0
phonon entropy gain = 0.150 k_B/site
rough volume expansion = 3.0e-05 1/K
equivalent U drift = 0.182 meV/K
extra entropy of spin 1 = 0.405 k_B/site
\end{verbatim}
